# Counting the bound modes of a line-defect heterostructure: verification in Python

```python
"""Bound modes of a line-defect heterostructure.

Result under test: a guide with band edge f = f_edge + curv*q**2/2 (q measured
from the zone edge), lowered by 'depth' over a section of given length, binds
    N = ceil(length / L2),   L2 = pi*sqrt(curv/(2*depth))
modes, where curv is the curvature inside the section.
Symbols: k0 = sqrt(2*depth/curv); binding = frequency below the outer edge.
Example units: micrometre and THz. The layered test crystal uses c = 1 and
period = 1, with angular frequency.
"""
import numpy as np
from scipy.constants import c as light_speed
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq


def second_mode_length(curv, depth):
    return np.pi * np.sqrt(curv / (2 * depth))


def bindings(curv, depth, length):
    """Bindings from the matching condition, deepest mode first."""
    k0 = np.sqrt(2 * depth / curv)
    found = []
    m = 0
    while k0 * length > m * np.pi:
        def mismatch(k, m=m):
            return k * length + 2 * np.arcsin(min(k / k0, 1.0)) - (m + 1) * np.pi
        k = brentq(mismatch, 0.0, k0, xtol=1e-14)
        found.append(depth - curv * k**2 / 2)
        m += 1
    return np.array(found)


def grid_levels(curv_in, curv_out, depth, length, barrier):
    """Negative eigenvalues of the envelope operator on a grid."""
    n_in = 100
    dx = length / n_in
    n_out = int(barrier / dx)
    inside = np.zeros(n_in + 2 * n_out, dtype=bool)
    inside[n_out:n_out + n_in] = True
    curv = np.where(inside, curv_in, curv_out)
    link = 2 * curv[1:] * curv[:-1] / (curv[1:] + curv[:-1])
    full = np.concatenate(([curv_out], link, [curv_out]))
    diagonal = (full[1:] + full[:-1]) / (2 * dx**2) - depth * inside
    return eigvalsh_tridiagonal(diagonal, -link / (2 * dx**2), select='v',
                                select_range=(-depth, 0.0))


# Test: count from diagonalization, also with a different outside curvature
for curv_out in (0.5, 1.0, 2.0):
    for ratio in (0.5, 0.9, 1.1, 1.9, 2.1, 3.5):
        levels = grid_levels(1.0, curv_out, 0.5, ratio * np.pi, 150.0)
        assert len(levels) == int(np.ceil(ratio)), (curv_out, ratio, levels)

# Test: binding just above threshold grows as the square of the excess length
weak = bindings(1.0, 0.5, 1.01 * np.pi)[1] / 0.5
assert abs(weak / (np.pi**2 / 4 * 0.01**2) - 1) < 0.05


# Test: exact Maxwell heterostructure of mirror-symmetric layered cells
def slab(freq, index, thickness):
    k = index * freq
    phase = k * thickness
    matrix = np.empty(np.shape(freq) + (2, 2))
    matrix[..., 0, 0] = matrix[..., 1, 1] = np.cos(phase)
    matrix[..., 0, 1] = np.sin(phase) / k
    matrix[..., 1, 0] = -k * np.sin(phase)
    return matrix


def cell(freq, n_low):
    freq = np.asarray(freq, dtype=float)
    half = slab(freq, n_low, 0.25)
    return half @ slab(freq, 2.0, 0.5) @ half


def stack_edge(n_low, start, stop):
    return brentq(lambda w: cell(w, n_low)[0, 0] + 1, start, stop,
                  xtol=1e-15, rtol=1e-14)


N_OUT, N_IN = 1.5, 1.515
outer_top = stack_edge(N_OUT, 1.795, 2.3)
outer_bottom = stack_edge(N_OUT, 1.3, 1.795)
inner_top = stack_edge(N_IN, 1.79, 2.3)
inner_bottom = stack_edge(N_IN, 1.3, 1.79)
stack_depth = outer_top - inner_top
small_q = 0.01
freq_small_q = brentq(lambda w: cell(w, N_IN)[0, 0] + np.cos(small_q),
                      inner_top, 2.3, xtol=1e-14)
stack_curv = 2 * (freq_small_q - inner_top) / small_q**2
q_inside = np.arccos(-cell(outer_top, N_IN)[0, 0])
stack_exact = np.pi / q_inside
stack_parabolic = second_mode_length(stack_curv, stack_depth)
stack_half_gap = (inner_top - inner_bottom) / 2
stack_hyperbolic = stack_parabolic / np.sqrt(1 + stack_depth / (2 * stack_half_gap))

below_edge = np.geomspace(1e-12, 0.999 * (outer_top - outer_bottom), 4000)
scan = outer_top - below_edge
outer_cell = cell(scan, N_OUT)
inner_cell = cell(scan, N_IN)
b_elem = outer_cell[:, 0, 1]
root = np.sqrt(np.abs(b_elem * outer_cell[:, 1, 0]))
left_wave = np.stack((b_elem, -root), axis=-1)[..., None]


def stack_count(cells):
    """Number of frequencies in the outer gap at which decaying waves match."""
    wave = (np.linalg.matrix_power(inner_cell, cells) @ left_wave)[..., 0]
    match = b_elem * wave[:, 1] - root * wave[:, 0]
    return int(np.sum(np.sign(match[1:]) != np.sign(match[:-1])))


stack_counts = [stack_count(cells) for cells in range(1, 101)]
for cells, count in enumerate(stack_counts, start=1):
    assert count == int(np.ceil(cells / stack_exact)), (cells, count, stack_exact)
stack_first_two = 1 + next(i for i, n in enumerate(stack_counts) if n >= 2)
assert abs(stack_parabolic / stack_exact - 1) < 0.03
assert (abs(stack_hyperbolic - stack_exact)
        < 0.3 * abs(stack_parabolic - stack_exact))

# Worked example: assumed parameters. A silicon one-missing-row guide has a much
# smaller curvature coefficient (about 0.2 to 0.3 in two-dimensional plane-wave
# estimates), and so a shorter L2 at the same edge shift.
C_UM_THZ = light_speed * 1e-6          # speed of light in um*THz
period = 0.410                         # um
wave_outer, wave_inner = 1.550, 1.558  # um
coefficient = 0.7   # reduced frequency = edge + coefficient*(q*period/2pi)**2
far_group_index = 5.5
edge_error = 0.0005                    # um, uncertainty of the edge shift

f_outer = C_UM_THZ / wave_outer
f_inner = C_UM_THZ / wave_inner
depth = f_outer - f_inner
curv = coefficient * C_UM_THZ * period / (2 * np.pi**2)
k0 = np.sqrt(2 * depth / curv)
L2 = second_mode_length(curv, depth)
first_cells = int(np.floor(L2 / period)) + 1


def decay_length(binding):
    return np.sqrt(curv / (2 * binding))


# Test: example levels against diagonalization
example_levels = grid_levels(curv, curv, depth, 20 * period, 60.0)
example_bindings = bindings(curv, depth, 20 * period)
assert len(example_levels) == len(example_bindings)
assert np.max(np.abs(example_levels + example_bindings)) < 1e-3

# Nonparabolic band: hyperbola with the same curvature and a far group index
speed = C_UM_THZ / (2 * np.pi * far_group_index)   # df/dq in THz*um
half_gap = speed**2 / curv
L2_hyper = L2 / np.sqrt(1 + depth / (2 * half_gap))
q_hyper = brentq(lambda q: np.sqrt(half_gap**2 + (speed * q)**2)
                 - half_gap - depth, 0.0, 10 * k0)
assert abs(np.pi / q_hyper / L2_hyper - 1) < 1e-8

# Edge-shift uncertainty
L2_deeper, L2_shallower = (
    second_mode_length(curv, f_outer - C_UM_THZ / (wave_inner + sign * edge_error))
    for sign in (1, -1))

# Section length for a second mode bound by the same wavelength margin
margin = f_outer - C_UM_THZ / (wave_outer + edge_error)
share = margin / depth
L_safe = L2 * (1 + 2 / np.pi * np.arcsin(np.sqrt(share))) / np.sqrt(1 - share)
assert abs(bindings(curv, depth, L_safe)[1] / margin - 1) < 1e-6


def light_cone_share(length, mode):
    """Share of the envelope spectrum inside the air light cone at q > 0.

    Order of magnitude only: the envelope equation is not accurate at such q.
    """
    h = length / 2
    binding = bindings(curv, depth, length)[mode]
    kappa = 1 / decay_length(binding)
    k = np.sqrt(k0**2 - kappa**2)
    parity = 1 if mode % 2 == 0 else -1
    q = np.linspace(0, 200 * k0, 200001)
    source = h * (np.sinc((k - q) * h / np.pi)
                  + parity * np.sinc((k + q) * h / np.pi))
    power = (k0**2 * source / (q**2 + kappa**2))**2
    dq = q[1] - q[0]
    total = 2 * dq * (np.sum(power) - (power[0] + power[-1]) / 2)
    edge_value = np.cos(k * h) if parity == 1 else np.sin(k * h)
    norm = h + parity * np.sin(2 * k * h) / (2 * k) + edge_value**2 / kappa
    assert abs(total / (2 * np.pi * norm) - 1) < 1e-3
    reduced = period / wave_outer
    cone = ((q > (0.5 - reduced) * 2 * np.pi / period)
            & (q < (0.5 + reduced) * 2 * np.pi / period))
    return dq * np.sum(power[cone]) / total


print("LAYERED TEST CRYSTAL (lengths in cells)")
print(f"second-mode length, exact: {stack_exact:.3f}")
print(f"second-mode length, parabolic: {stack_parabolic:.3f}")
print(f"second-mode length, hyperbolic: {stack_hyperbolic:.3f}")
print(f"first cell number with two modes, counted: {stack_first_two}")
print("EXAMPLE INPUTS (assumed)")
print(f"period: {period * 1e3:.0f} nm")
print(f"outer, inner edge: {wave_outer * 1e3:.0f}, {wave_inner * 1e3:.0f} nm")
print(f"reduced curvature coefficient: {coefficient:.2f}")
print(f"far group index: {far_group_index:.1f}")
print(f"edge-shift uncertainty and binding margin: {edge_error * 1e3:.1f} nm")
print("EXAMPLE RESULTS")
print(f"outer edge frequency: {f_outer:.3f} THz")
print(f"inner edge frequency: {f_inner:.3f} THz")
print(f"well depth: {depth:.4f} THz")
print(f"curvature: {curv:.4f} THz um^2")
print(f"k0: {k0:.4f} 1/um")
print(f"second-mode length L2: {L2:.3f} um = {L2 / period:.2f} periods")
print(f"first whole number of periods with two modes: {first_cells}")
for cells in (8, first_cells, 14, 20, 24):
    found = bindings(curv, depth, cells * period)
    waves = ", ".join(f"{C_UM_THZ / (f_outer - b) * 1e3:.3f}" for b in found)
    print(f"{cells} periods: {len(found)} mode(s) at {waves} nm")
print("NEGLECTED EFFECTS")
print(f"half-gap of hyperbolic band: {half_gap:.2f} THz")
print(f"L2 with hyperbolic band: {L2_hyper / period:.2f} periods")
print(f"L2 for deeper well: {L2_deeper / period:.2f} periods")
print(f"L2 for shallower well: {L2_shallower / period:.2f} periods")
for cells in (first_cells, 14, 20):
    second = bindings(curv, depth, cells * period)[1]
    print(f"{cells} periods, second mode: binding {second * 1e3:.2f} GHz, "
          f"decay {decay_length(second) / period:.1f} periods")
print(f"length for second mode bound by margin: {L_safe / period:.2f} periods")
for mode in (0, 1):
    print(f"20 periods, mode {mode + 1}: light-cone share "
          f"{light_cone_share(20 * period, mode):.1e}")
print("all good")
```

Output:

```
LAYERED TEST CRYSTAL (lengths in cells)
second-mode length, exact: 27.115
second-mode length, parabolic: 27.696
second-mode length, hyperbolic: 27.110
first cell number with two modes, counted: 28
EXAMPLE INPUTS (assumed)
period: 410 nm
outer, inner edge: 1550, 1558 nm
reduced curvature coefficient: 0.70
far group index: 5.5
edge-shift uncertainty and binding margin: 0.5 nm
EXAMPLE RESULTS
outer edge frequency: 193.414 THz
inner edge frequency: 192.421 THz
well depth: 0.9931 THz
curvature: 4.3589 THz um^2
k0: 0.6750 1/um
second-mode length L2: 4.654 um = 11.35 periods
first whole number of periods with two modes: 12
8 periods: 1 mode(s) at 1553.978 nm
12 periods: 2 mode(s) at 1555.335, 1550.056 nm
14 periods: 2 mode(s) at 1555.784, 1550.639 nm
20 periods: 2 mode(s) at 1556.626, 1552.870 nm
24 periods: 3 mode(s) at 1556.949, 1553.971, 1550.166 nm
NEGLECTED EFFECTS
half-gap of hyperbolic band: 17.27 THz
L2 with hyperbolic band: 11.19 periods
L2 for deeper well: 11.01 periods
L2 for shallower well: 11.72 periods
12 periods, second mode: binding 6.99 GHz, decay 43.1 periods
14 periods, second mode: binding 79.70 GHz, decay 12.8 periods
20 periods, second mode: binding 357.48 GHz, decay 6.0 periods
length for second mode bound by margin: 13.62 periods
20 periods, mode 1: light-cone share 5.6e-07
20 periods, mode 2: light-cone share 2.4e-06
all good
```
